# Fitting Schottky-Mott barrier tables by singular value decomposition

## Result

Let \(B_{ms}\) be the n-type barrier of metal \(m=1,\dots,M\) on semiconductor \(s=1,\dots,N\): the energy from the Fermi level up to the conduction-band edge at the interface. The Schottky-Mott rule models it as

\[
B_{ms}=\phi_m-\chi_s ,
\]

with work function \(\phi_m\) and electron affinity \(\chi_s\). If every pair has been measured, an unweighted least-squares fit determines the \(M+N\) parameters up to the replacement

\[
\phi_m\to\phi_m+\lambda,\qquad \chi_s\to\chi_s+\lambda ,
\]

with the same \(\lambda\) for all materials. This holds for noisy tables as well as for consistent ones. The solution of smallest norm is

\[
\phi_m=r_m-\frac{M g}{M+N},\qquad \chi_s=-c_s+\frac{N g}{M+N},
\tag{1}
\]

where \(r_m\), \(c_s\) and \(g\) are the row, column and grand means of the table. One known work function then fixes \(\lambda\).

Physically, \(\phi\) and \(\chi\) are both measured from the vacuum level, whereas a barrier is a distance between two levels inside the contact. The vacuum level cancels, so barriers cannot locate it.

## Derivation

**The free direction.** Collect the parameters in \(p=(\phi_1,\dots,\phi_M,\chi_1,\dots,\chi_N)\) and the barriers in a vector \(b\). The model is \(b=Ap\), where the row of \(A\) for the pair \((m,s)\) has \(+1\) in the column of \(\phi_m\), \(-1\) in the column of \(\chi_s\), and zeros elsewhere.

A vector \(p\) satisfies \(Ap=0\) when \(\phi_m=\chi_s\) for every measured pair. In a complete table each \(\phi_m\) equals \(\chi_1\), and each \(\chi_s\) equals \(\phi_1\), so all parameters are equal. Conversely, equal parameters give \(Ap=0\). The null space is therefore the line along \((1,\dots,1)\), and \(A\) has rank \(M+N-1\).

**Noisy data.** Let \(P\) be the orthogonal projector onto the column space of \(A\). Since \(Ap-Pb\) lies in that space and \(Pb-b\) is orthogonal to it,

\[
\|Ap-b\|^2=\|Ap-Pb\|^2+\|Pb-b\|^2 .
\]

The second term does not depend on \(p\), and the first can be made zero. Every minimiser thus satisfies \(Ap=Pb\). Two minimisers differ by a null vector of \(A\), which is a common shift.

A combination \(\sum_i w_ip_i\) changes by \(\lambda\sum_i w_i\) under the shift. It is fixed by the table if and only if its coefficients sum to zero. Differences \(\phi_m-\phi_{m'}\), \(\chi_s-\chi_{s'}\) and \(\phi_m-\chi_s\) pass this criterion; a single \(\phi_m\) does not.

**Singular values.** Each metal occurs in \(N\) rows of \(A\), each semiconductor in \(M\) rows, and each pair once. Hence

\[
A^{\mathsf T}A=\begin{pmatrix}N I_M&-J\\-J^{\mathsf T}&M I_N\end{pmatrix},
\]

with \(J\) the \(M\times N\) matrix of ones. Its eigenvectors fall into three groups.

- For \((a,0)\) with \(\sum_m a_m=0\), the product \(J^{\mathsf T}a\) vanishes. The eigenvalue is \(N\), with multiplicity \(M-1\).
- For \((0,d)\) with \(\sum_s d_s=0\), the product \(Jd\) vanishes. The eigenvalue is \(M\), with multiplicity \(N-1\).
- A vector equal to \(\alpha\) on all metals and \(\beta\) on all semiconductors is mapped to \(N(\alpha-\beta)\) and \(-M(\alpha-\beta)\). The choice \(\alpha=\beta\) gives eigenvalue 0. The choice \(\alpha=N\), \(\beta=-M\) gives \(M+N\).

These are \(M+N\) independent vectors, so the list is complete. The singular values of \(A\) are the square roots of the eigenvalues. For \(M,N\ge2\) the smallest nonzero one is \(\sqrt{\min(M,N)}\), far from zero.

**The SVD solution.** Write \(A=U\Sigma V^{\mathsf T}\), with singular values \(\sigma_k\) and singular vectors \(u_k,v_k\), and expand \(p=\sum_k y_kv_k\). Then

\[
\|Ap-b\|^2=\sum_{\sigma_k>0}(\sigma_ky_k-u_k\cdot b)^2+\text{constant}.
\]

Each \(y_k\) with \(\sigma_k>0\) must equal \(u_k\cdot b/\sigma_k\). The coefficient of the null vector does not appear. Because \(\|p\|^2=\sum_k y_k^2\), setting it to zero gives the smallest norm:

\[
p=\sum_{\sigma_k>0}\frac{u_k\cdot b}{\sigma_k}\,v_k .
\tag{2}
\]

**Closed form.** Setting the derivatives of \(\sum_{ms}(B_{ms}-\phi_m+\chi_s)^2\) to zero gives

\[
\phi_m-\bar\chi=r_m,\qquad \bar\phi-\chi_s=c_s ,
\]

where bars denote means over materials. Averaging either equation gives \(\bar\phi-\bar\chi=g\). The smallest-norm solution has no component along \((1,\dots,1)\), so \(M\bar\phi+N\bar\chi=0\). Solving these two equations gives \(\bar\phi=Ng/(M+N)\) and \(\bar\chi=-Mg/(M+N)\). Substitution into \(\phi_m=r_m+\bar\chi\) and \(\chi_s=\bar\phi-c_s\) yields (1).

## Scheme

```
input: measured pairs (m, s, B), anchor metals with known phi
build A (one row per pair) and b
find the connected components of the graph of measured pairs
U, sigma, V = thin SVD of A
keep k where sigma[k] > 1e-10 * max(sigma)
check: number kept = M + N - number of components
p = sum over kept k of (u[k].b / sigma[k]) * v[k]
for each component containing an anchor a:
    shift = phi_known[a] - phi[a]
    add shift to every phi and chi in that component
residual = b - A p
report undetermined: absolute levels in components without
    an anchor; barriers between components unless both have one
```

The loop assumes one anchor per component. Further anchors should be kept as tests of the slope, as explained below.

With \(K\) measured pairs and \(n=M+N\) parameters, a dense thin SVD costs \(O(Kn^2)\) operations for \(K\ge n\), and \(A\) needs \(Kn\) numbers of storage. The component search costs \(O(K+n)\). For a complete table with equal weights, (1) needs \(O(MN)\) operations and no SVD. The SVD is useful for incomplete tables. When \(K<n\) the thin SVD returns only \(K\) right singular vectors and does not list all free directions; they are given directly by the vectors equal to one on a connected component and zero elsewhere.

## Worked example

The example has W, Au, Ni and Pt on n-type 4H-SiC, GaN and β-Ga₂O₃, as in wide-gap power diodes. The inputs are rough values: work functions 4.6, 5.1, 5.2 and 5.6 eV, and affinities 3.6, 4.1 and 4.0 eV. The table is synthetic. It follows the Schottky-Mott rule with added random scatter of standard deviation 0.05 eV, rounded to 0.01 eV.

| Barrier (eV) | SiC | GaN | Ga₂O₃ | Row mean |
|---|---|---|---|---|
| W | 1.00 | 0.51 | 0.59 | 0.7000 |
| Au | 1.46 | 0.98 | 1.05 | 1.1633 |
| Ni | 1.60 | 1.17 | 1.18 | 1.3167 |
| Pt | 1.97 | 1.52 | 1.62 | 1.7033 |

The grand mean is 1.2208 eV. With \(M=4\) and \(N=3\), (1) gives for Au

\[
\phi_{\rm Au}=1.1633-\tfrac47(1.2208)=0.4657\ \text{eV}.
\]

This is not a physical work function, since its zero is set by the norm condition. Anchoring Au at 5.1 eV requires \(\lambda=5.1-0.4657=4.6343\) eV. The other work functions become 4.64 (W), 5.25 (Ni) and 5.64 eV (Pt), and the affinities 3.65, 4.11 and 4.05 eV.

All six free values lie above their inputs, and the anchor explains much of this. Without scatter, the Au row mean would be \(5.1-3.9=1.2\) eV, where 3.9 eV is the mean affinity. The table has 1.163 eV. After anchoring, \(\phi_m=\phi_{\rm Au}+r_m-r_{\rm Au}\) and \(\chi_s=\phi_{\rm Au}-r_{\rm Au}-c_s+g\), so an Au row that is low by 0.037 eV raises every other parameter by 0.037 eV. Repeated measurements on the anchor metal, if their errors are independent, therefore reduce the error of every other anchored parameter.

## Error estimates

Assume independent errors of zero mean and variance \(\sigma^2\) in each cell. From \(\phi_m-\phi_{m'}=r_m-r_{m'}\), a difference of two independent means of \(N\) cells,

\[
\operatorname{var}(\phi_m-\phi_{m'})=\frac{2\sigma^2}{N}.
\]

The fitted barrier is \(\hat B_{ms}=r_m+c_s-g\). It is one component of \(Pb\), and because \(P^2=P=P^{\mathsf T}\), its variance is \(\sigma^2\) times the diagonal element of \(P\). That element is the weight of cell \((m,s)\) in its own fitted value:

\[
\operatorname{var}(\hat B_{ms})=\sigma^2\left(\frac1N+\frac1M-\frac1{MN}\right)=\sigma^2\,\frac{M+N-1}{MN}.
\]

An affinity anchored by an exactly known work function is \(\chi_s=\phi_a-\hat B_{as}\), so it has the same variance. The residual vector is \((I-P)b\), with expected squared length \(\sigma^2\operatorname{tr}(I-P)\), or

\[
\sigma^2[MN-(M+N-1)]=\sigma^2(M-1)(N-1).
\]

For \(\sigma=0.05\) eV, the standard errors are 0.041 eV for a work-function difference and 0.035 eV for an anchored affinity. Simulating 40 000 noise tables agreed with the formulas to within 0.0002 eV.

The scatter estimated from the residuals of the example, with \(3\times2=6\) degrees of freedom, is 0.023 eV, less than half the value put in. For Gaussian scatter, and neglecting the rounding, the residual sum divided by \(\sigma^2\) follows a chi-squared law with six degrees of freedom. Here it equals \(6(0.0234/0.05)^2=1.31\). With \(x=1.31/2\), the probability of a value this small or smaller is \(1-e^{-x}(1+x+x^2/2)\approx0.03\). This is an uncommon draw, and it shows how poorly a small table measures its own noise.

## Stability and incomplete tables

The nonzero singular values of the example run from \(\sqrt7=2.65\) down to \(\sqrt3=1.73\). On the determined subspace the condition number is only 1.53. The null singular value is computed as \(2.5\times10^{-16}\), and it must be discarded. Its left vector is orthogonal to the column space, so it can pick up part of the residual. As an illustration, a component of 0.01 eV divided by \(2.5\times10^{-16}\) gives \(4\times10^{13}\) eV along the null vector. Rounding errors of order \(10^{-16}\) in the entries of that vector, multiplied by this coefficient, then put errors of several meV into the differences that should have been well determined; a component as large as the 0.05 eV scatter gives tens of meV.

If pairs are missing, the condition \(\phi_m=\chi_s\) still carries equality along each measured pair. The null vectors are constant on each connected component of the graph and independent between components. With \(c\) components, the rank is \(M+N-c\). Completeness is thus sufficient for a single free shift, while connectedness is necessary and sufficient. In all 511 nonempty patterns of a \(3\times3\) table, the numerical rank agreed with this formula.

Suppose W and Au were measured only on SiC, and Ni and Pt only on GaN and Ga₂O₃. The rank drops to 5 and there are two free shifts. Formula (2) still returns a number for W on GaN, but it depends on the norm condition: shifting one component relative to the other changes this number and leaves the fit to the measured pairs unchanged. This is why the scheme checks components before reporting predictions.

A connected table may also be weak. Let only the first row and first column be measured, which is \(M+N-1\) cells. The fit passes through all of them and leaves no residual to test the model. A missing barrier is predicted as

\[
B_{ms}=B_{m1}+B_{1s}-B_{11},
\]

with variance \(3\sigma^2\). In the complete \(4\times3\) table the fitted barrier has variance \(\sigma^2/2\).

A gross error \(e\) in one cell is partly hidden by the fit. That cell's residual changes by \(e(M-1)(N-1)/(MN)\), which is \(e/2\) here, while its row mean moves by \(e/3\). If the cell belongs to the anchor metal, all other anchored work functions move by \(-e/3\).

## A good fit does not prove the Schottky-Mott rule

Let interface states of constant density \(D\), per area and energy, be separated from the metal by a gap \(\delta\) with vacuum permittivity. Let them be neutral when the barrier equals \(E\). If \(B>E\), the states between the two levels are emptied and carry positive charge \(eD(B-E)\), with \(B-E\) in the energy unit of \(D\). The resulting dipole lowers electron energies on the semiconductor side. Neglecting the depletion charge,

\[
B=\phi-\chi-a(B-E),\qquad a=\frac{e^2D\delta}{\varepsilon_0}.
\]

Collecting the terms in \(B\) and dividing by \(1+a\) gives

\[
B=S(\phi-\chi)+(1-S)E,\qquad S=\frac1{1+a}.
\]

Now let each semiconductor have its own slope \(S_s\). Then \(B_{ms}=S_s\phi_m+k_s\), where \(k_s\) does not depend on the metal. The row means give fitted work-function differences \(\bar S(\phi_m-\phi_{m'})\), with \(\bar S\) the mean slope. The residual \(B_{ms}-r_m-c_s+g\) loses all \(k_s\) and becomes

\[
S_s\phi_m-\bar S\phi_m-S_s\bar\phi+\bar S\bar\phi=(S_s-\bar S)(\phi_m-\bar\phi).
\]

If all slopes are equal, the additive fit is perfect whatever their value. In this model, residuals detect differences in slope between semiconductors, not pinning itself. A state density that varies with energy makes the barrier a nonlinear function of \(\phi_m-\chi_s\), and can leave residuals even when it is the same on every semiconductor.

For a scatter-free table with the same \(\phi\) and \(\chi\), take \(\delta=0.5\) nm, \(E=1.0\) eV and \(D=1,2,3\times10^{12}\ \text{cm}^{-2}\text{eV}^{-1}\) on SiC, GaN and Ga₂O₃. These densities are trial values. The slopes are 0.917, 0.847 and 0.787, with mean 0.850. The fitted span from W to Pt shrinks from 1.00 to 0.85 eV, yet the largest residual is 0.035 eV, no more than the standard error \(\sigma\sqrt{(M-1)(N-1)/(MN)}=0.035\) eV that the 0.05 eV scatter assumed earlier gives a single residual.

The remedy is a second known work function. Dividing the fitted difference by the known one estimates \(\bar S\), provided neither metal has an offset of its own. With unit slope, an offset of \(-0.15\) eV on Pt alone would also give a ratio of 0.85 between W and Pt, and would leave no residual. Further known metals help to tell the two cases apart. With W and Pt known exactly, 1.0 eV apart, the standard error is 0.041, so a mean slope of 0.85 lies 3.7 standard errors from unity.

## Comparison with real contacts

A doping of \(10^{16}\ \text{cm}^{-3}\) and barriers around 1 eV or somewhat higher are plausible for wide-gap power diodes; the lowest barriers in the table, near 0.5 eV, would leak too much for most of them. Real work functions depend on crystal face and surface preparation, and real interfaces can be pinned much more strongly. At \(D=10^{13}\ \text{cm}^{-2}\text{eV}^{-1}\), with \(\delta\) and \(E\) unchanged, \(a\) is ten times its SiC value of 0.0905, so \(S=0.525\). The ideal 2.0 eV barrier of Pt on SiC would fall by \((1-0.525)(2.0-1.0)=0.475\) eV. Unit slope is thus an assumption that needs a test.

Other corrections were sized at zero bias and, unless stated otherwise, 300 K, with relative permittivity 10 and effective mass \(0.3\,m_e\), rough values used for all three semiconductors:

- Image-force lowering is 0.023 eV for the lowest ideal barrier (0.50 eV) and 0.034 eV for the highest (2.00 eV) in the depletion approximation; the free-carrier tail, which replaces the band bending by the bending minus \(kT\), reduces the first value to 0.022 eV.
- Tunnelling reaches a WKB exponent of one at 0.010 and 0.017 eV below the top of these barriers if the image force is left out and the top is sharp. These depths are smaller than the image-force lowering, so the two estimates cannot simply be added; with the image potential included, the exponent reaches one at 0.004 and 0.007 eV below the rounded top.
- A Gaussian spread of 0.07 eV between patches conducting in parallel lowers the barrier inferred from thermionic current by \(0.07^2/(2kT)=0.095\) eV.
- The depletion charge neglected in the pinning model drops 0.041 eV across the gap for the highest barrier, before any screening by interface states.
- A Richardson constant wrong by a factor of two changes the inferred barrier by \(kT\ln2=0.018\) eV. Larger errors are possible: a single mass of \(0.3\,m_e\) gives 36 A cm⁻² K⁻², about four times less than the value near 146 usually used for multivalley 4H-SiC, which amounts to 0.036 eV.
- At 450 K, an assumed band-edge shift of 0.4 meV/K amounts to 0.060 eV.

The doping is 0.0024 of the effective band density of states, so the bulk is nondegenerate. The largest zero-bias surface field is 0.08 MV/cm, well below breakdown fields of roughly 2 MV/cm or more; reverse bias raises the field, and with it the image-force lowering and the tunnelling.

An offset common to one semiconductor is absorbed by its \(\chi_s\). An offset common to one metal is absorbed by its \(\phi_m\), up to the common shift; if that metal is the anchor, the offset is passed with opposite sign to all other parameters. Neither leaves a residual. The fitted numbers are therefore effective contact parameters, and such offsets or pinning can make them differ from vacuum work functions and affinities. The numerical output below lists the full set of values.

## Calculated quantities

```
Metals: W, Au, Ni, Pt | semiconductors: 4H-SiC, GaN, Ga2O3
Rough input work functions (eV): 4.6  5.1  5.2  5.6
Rough input affinities (eV): 3.6  4.1  4.0
Scatter put into table: 0.050 eV
Synthetic barriers, W (eV): 1.00  0.51  0.59
Synthetic barriers, Au (eV): 1.46  0.98  1.05
Synthetic barriers, Ni (eV): 1.60  1.17  1.18
Synthetic barriers, Pt (eV): 1.97  1.52  1.62
Row means (eV): 0.7000  1.1633  1.3167  1.7033
Column means (eV): 1.5075  1.0450  1.1100
Grand mean: 1.2208 eV
Nonzero singular values: 2.6458  2.0000  2.0000  1.7321  1.7321  1.7321
Smallest singular value, computed: 2.5e-16
Parameters 7, rank 6
W,Au on SiC; Ni,Pt on GaN,Ga2O3 only: rank 5
Minimum-norm phi (eV): 0.0024  0.4657  0.6190  1.0057
Minimum-norm chi (eV): -0.9843  -0.5218  -0.5868
Common shift from Au anchor: 4.6343 eV
Anchored phi (eV): 4.637  5.100  5.253  5.640
Anchored chi (eV): 3.650  4.112  4.048
Residuals, W (eV): 0.013  -0.014  0.001
Residuals, Au (eV): 0.010  -0.008  -0.002
Residuals, Ni (eV): -0.003  0.029  -0.026
Residuals, Pt (eV): -0.020  -0.008  0.027
Degrees of freedom 6, estimated scatter 0.0234 eV
Std error, phi difference: 0.0408 eV, Monte Carlo 0.0407 eV
Std error, anchored chi: 0.0354 eV, Monte Carlo 0.0355 eV
Chosen state densities (1e12/cm2/eV): 1.0  2.0  3.0
Gap 0.5 nm, neutral barrier 1.0 eV
Pinning slopes: 0.917  0.847  0.787 mean 0.850
Work-function span: true 1.000 eV, pinned fit 0.850 eV
Largest pinned residual: 0.0351 eV
Largest barrier change by pinning: 0.128 eV
Equal slopes 0.5: residual 3e-16 eV, span ratio 0.500
T 300 K, kT 0.02585 eV, doping 1e+16 cm^-3
Relative permittivity 10, mass 0.3 m_e
Band density of states: 4.12e+18 cm^-3
Doping / band density: 2.4e-03
Fermi level below band edge: 0.156 eV
Lowest and highest ideal barrier (eV): 0.50  2.00
Their surface fields (MV/cm): 0.0353  0.0817
Their image-force lowering (eV): 0.0225  0.0343
Their tunnelling depth, exponent 1 (eV): 0.0096  0.0168
Patch spread 0.07 eV lowers barrier by 0.0948 eV
Depletion-charge drop in gap, highest: 0.0408 eV
Richardson constant wrong by 2: 0.0179 eV
Band-edge shift at 450 K, 0.4 meV/K: 0.060 eV
```
